# Fitting Power-Law Transistor Curves: Threshold–Exponent Correlation from Fisher Information

## What symmetry fixes

A transistor transfer curve in saturation is modelled by $I=A\,u^m$, with overdrive $u=V_G-V_T>0$. The prefactor $A$, threshold $V_T$ and exponent $m$ are fitted together. For p-type devices, $V$ and $I$ denote magnitudes. Writing $a=\ln A$, with $I$ in amperes and $V$ in volts,

$$y=\ln I=a+m\ln u+\varepsilon .$$

The errors $\varepsilon$ are independent and Gaussian with standard deviation $s$; for small $s$ this is constant relative current noise.

Let $\rho$ be the correlation between the estimates of $V_T$ and $m$ for small errors. Three rescalings restrict it.

- Multiplying all currents by a constant shifts $a$ alone.
- Multiplying all voltages by $\lambda$ adds $m\ln\lambda$ to $m\ln u$, which a change of $a$ absorbs. Only ratios of overdrives can matter.
- Multiplying $y$ by $k>0$ turns $(a,m,s)$ into $(ka,km,ks)$ and leaves $V_T$ alone. Hence $\rho(m,s)=\rho(km,ks)$. Small-error covariances are proportional to $s^2$, so $\rho$ cannot depend on $s$, and therefore not on $m$ either.

Thus $\rho$ is a property of the sweep. The derivation below gives

$$\boxed{\rho(V_T,m)=\mathrm{Corr}(1/u,\ln u)<0},$$

where Corr is the ordinary correlation over the measured gate voltages.

## Where the power law comes from

Consider a thick film whose carriers mostly occupy an exponential tail of width $kT_0$, with $T<T_0$. Let $w(x)$ be the band-bending energy that raises the carrier density. As long as the Fermi level stays many $kT$ inside the tail, so that only a small share of the tail states is filled, $p=p_0e^{w/kT_0}$. If conduction takes place at a fixed transport energy with Boltzmann occupation, the local conductivity is $\sigma=\sigma_0e^{w/kT}$.

Poisson's equation is $w''=q^2p/\varepsilon_s$. Multiplying by $w'$ and integrating from the nearly neutral back gives

$$\frac{(w')^2}{2}=\frac{q^2kT_0}{\varepsilon_s}\,p .$$

Gauss's law at the surface, $Q=\varepsilon_s|w'|/q$, then gives $Q^2=2\varepsilon_skT_0p_s$. Changing variable from $x$ to $w$, the sheet conductance is

$$G=\int\sigma\,dx=\int\frac{\sigma\,dw}{|w'|}\propto\int^{w_s}e^{w[1/kT-1/(2kT_0)]}dw\propto e^{w_s[1/kT-1/(2kT_0)]}.$$

The upper end dominates because the bracket is positive. Since $e^{w_s/kT_0}\propto Q^2$,

$$G\propto Q^{2T_0/T-1},\qquad \mu=G/Q\propto Q^\gamma,\qquad \gamma=2(T_0/T-1).$$

As a test, Poisson's equation was integrated through a finite film with zero field at its back, for $T=300$ K and $T_0=420$ K. The film was one screening length $\sqrt{\varepsilon_skT_0/(q^2p_0)}$ thick, with $w/kT_0=\ln(2\cdot1.540^2)$ and $\ln(2\cdot1.555^2)$ at the back. The conductance exponent between these two states was 1.795; the law gives 1.8.

Now take $Q=C_i(u-V)$ along the channel and $\mu(u)=\mu_r(u/V_r)^\gamma$. This treats the threshold as constant, although the surface band bending also takes up some gate voltage. Since $e^{w_s/kT_0}\propto Q^2$, that part grows at the source by about $2(kT_0/q)\ln(u_{max}/u_{min})$, or 0.12 V over the sweep worked below. This is comparable with the statistical error of $V_T$ found there, and including it raises the fitted $m$ of that sweep by about 0.013, so the power law is an approximation. Current continuity gives $I\,dx=W\mu(u-V)C_i(u-V)\,dV$. In saturation the channel potential $V$ runs from 0 to $u$. With $t=u-V$,

$$I=\frac{WC_i\mu_r}{LV_r^\gamma}\int_0^u t^{\gamma+1}dt=Au^m,\qquad A=\frac{WC_i\mu_r}{LmV_r^\gamma},\quad m=\gamma+2=\frac{2T_0}{T}.$$

Because $\gamma$ and $m$ differ by a constant, $\rho(V_T,\gamma)=\rho(V_T,m)$. The statistical results need the power law alone, not this microscopic origin.

## Fisher matrix and its inverse

The sensitivities of $y$ to $\theta=(a,V_T,m)$ are

$$g=(1,\,-m/u,\,\ln u).$$

Up to terms independent of $\theta$, the log-likelihood is $-\sum_i\varepsilon_i^2/(2s^2)$. Its gradient, the score, is $s^{-2}\sum_i\varepsilon_ig_i$. Fisher information is the covariance of the score. Independence and $\langle\varepsilon_i^2\rangle=s^2$ give

$$F=s^{-4}\sum_i s^2g_ig_i^T=s^{-2}\sum_i g_ig_i^T .$$

If $s$ is also unknown, its score is even in $\varepsilon$ while the others are odd, so the cross terms average to zero and this block stands.

Eliminating $a$ subtracts from each sensitivity its mean over the data. With Var and Cov denoting averages over the $N$ points, the remaining information matrix has entries

$$S_{VV}=\frac{Nm^2}{s^2}\mathrm{Var}\frac1u,\quad S_{Vm}=-\frac{Nm}{s^2}\mathrm{Cov}\Big(\frac1u,\ln u\Big),\quad S_{mm}=\frac N{s^2}\mathrm{Var}(\ln u).$$

Inverting a $2\times2$ matrix exchanges the diagonal entries and reverses the off-diagonal sign. Hence $\rho=-S_{Vm}/\sqrt{S_{VV}S_{mm}}$. The two minus signs cancel, which gives the boxed result. The diagonal entries of the inverse are

$$\sigma_{V_T}^2=\frac{s^2}{Nm^2\mathrm{Var}(1/u)(1-\rho^2)},\qquad \sigma_m^2=\frac{s^2}{N\,\mathrm{Var}(\ln u)(1-\rho^2)}.$$

These are Cramér–Rao variances, which the fit approaches when errors are small enough for linearisation.

The covariance equals $\frac1{2N^2}\sum_{ij}(1/u_i-1/u_j)(\ln u_i-\ln u_j)$. Every term with $u_i\ne u_j$ is negative, so $\rho<0$. Reaching $\rho=-1$ would require $\ln u=\alpha+\beta/u$ at every point. The derivative of $\ln u-\alpha-\beta/u$ vanishes at most once for $u>0$, so that equation has at most two roots. Three distinct gate voltages therefore suffice to identify the parameters.

Physically, raising $V_T$ shortens every overdrive and steepens the model, since $d\ln I/dV_G=m/u$. A smaller $m$ compensates. Minimising the quadratic cost over $m$ at fixed $V_T$ gives the valley direction

$$\frac{d\hat m}{dV_T}=-\frac{S_{Vm}}{S_{mm}}=m\frac{\mathrm{Cov}(1/u,\ln u)}{\mathrm{Var}(\ln u)}<0 .$$

Setting $S_{Vm}=0$ would remove the factor $1/(1-\rho^2)$. Its square root is thus the error inflation caused by not knowing the other parameter.

## The fitting scheme

Let $r=y-\eta(\theta)$ be the residual vector, $\eta$ the model and $J$ the matrix with rows $g_i^T$. For a step $\delta$, the residual is approximately $r-J\delta$. Minimising $|r-J\delta|^2+\lambda\delta^TD\delta$, with $D=\mathrm{diag}(J^TJ)$, gives the Levenberg–Marquardt equation

$$(J^TJ+\lambda D)\delta=J^Tr .$$

```
input: increasing gate voltages V[1..N], y = ln I
VT = V[1] - (V[N] - V[1])/2
a, m = line fit of y against ln(V - VT)
r = y - a - m ln(V - VT);  S = r.r;  lambda = 1e-3
repeat at most 300 times:
    u = V - VT;  J = [1, -m/u, ln u]
    H = J^T J
    solve (H + lambda diag(H)) d = J^T r
    trial = (a, VT, m) + d
    if trial VT < V[1] and S(trial) <= S, up to rounding:
        accept; update r, S
        lambda = max(lambda/10, 1e-14)
        if max|d| < 1e-8: stop, converged
    else:
        lambda = 10 lambda
if not converged: report failure
s2 = S/(N-3);  covariance = s2 inverse(J^T J at the solution)
```

The divisor $N-3$ accounts, at linear order, for three fitted parameters.

**Cost.** An iteration needs $O(N)$ logarithms and multiplications, one $3\times3$ solve and $O(N)$ storage.

**Stability.** The matrix $D$ makes the damping invariant when each parameter is rescaled separately. After elimination of $a$ and scaling to unit diagonal, the information matrix has eigenvalues $1\pm|\rho|$. Its condition number is $(1+|\rho|)/(1-|\rho|)$, about 76 for the sweep below. Replacing $\ln u$ by $\ln(u/u_0)$, with $u_0$ fixed near the geometric mean overdrive, makes the first and last columns of $J$ nearly orthogonal. It leaves $\rho$ unchanged because a constant drops out of a covariance. For very narrow sweeps, a QR solution of the stacked system $(J,\sqrt{\lambda D})$ avoids squaring the condition number of $J$.

**Independent solution.** At fixed $V_T$ the model is linear in $a$ and $m$. One can therefore regress $y$ on $\ln(V_G-V_T)$ and minimise the residual sum over $V_T$ alone.

**Failure modes.** Zero or negative currents have no logarithm. Deleting just those points biases the low-current end, so such data need a current-space noise model. If $V_T\to-\infty$ with $m/|V_T|=\beta$, then $m\ln(V_G-V_T)$ approaches a constant plus $\beta V_G$. The power law has become an exponential, and the fit can run away when $\ln I$ shows no resolved downward curvature, as in a subthreshold region. The bound $V_T<V_1$ keeps the logarithms defined; it does not make subthreshold data obey the model.

## Sweep range and noise model

For dense uniform sampling with $r=u_{max}/u_{min}$ (from here on a ratio), scale $u_{min}$ to 1. Direct integration gives

$$\langle1/u\rangle=\frac{\ln r}{r-1},\quad\langle1/u^2\rangle=\frac1r,\quad\langle\ln u\rangle=\frac{r\ln r}{r-1}-1,$$

$$\langle\ln^2u\rangle=\frac{r(\ln^2r-2\ln r+2)-2}{r-1},\quad\Big\langle\frac{\ln u}{u}\Big\rangle=\frac{\ln^2r}{2(r-1)}.$$

These moments determine $\rho(r)$.

For a narrow sweep put $u=u_c(1+x)$, $|x|\le h=(r-1)/(r+1)$. Then $\ln(u/u_c)=x-x^2/2+\dots$ and $-u_c/u=-1+x-x^2+\dots$. Apart from a constant, their difference is $x^2/2$ to leading order. Since $x^2$ is uncorrelated with $x$ on a symmetric interval, the variance of $\ln u$ left unexplained by $1/u$ is

$$\tfrac14\mathrm{Var}(x^2)=\tfrac14\left(\tfrac{h^4}5-\tfrac{h^4}9\right)=\tfrac{h^4}{45}.$$

Dividing by $\mathrm{Var}(x)=h^2/3$ gives $1-\rho^2\to h^2/15$. At $h=0.05$ a dense sum gives $1.670\times10^{-4}$, against $1.667\times10^{-4}$ from the law. Substitution into the variances yields

$$\sigma_m\to\frac{s\sqrt{45}}{\sqrt N\,h^2},\qquad\sigma_{V_T}\to\frac{s\,u_c\sqrt{45}}{m\sqrt N\,h^2}.$$

At fixed $N$, $s$ and $u_c$, halving a narrow sweep quadruples both errors: the parameters are separated by curvature, not by slope.

In the opposite limit, $\mathrm{Var}(1/u)\to1/r$ and $\mathrm{Var}(\ln u)\to1$, while the covariance approaches $-(\tfrac12\ln^2r-\ln r)/r$. Hence $\rho\to-(\tfrac12\ln^2r-\ln r)/\sqrt r$, which vanishes slowly. This form is reached only for very large ratios: it gives $-0.60$ against the exact $-0.80$ at $r=100$, is within 1% at $r=10^4$, and has the wrong sign for $r<e^2$. Practical sweeps need the full moments.

If the noise is instead Gaussian with constant standard deviation in current, each sensitivity is multiplied by $I$. The same elimination gives the same correlation formula with weights $I^2\propto u^{2m}$. The third rescaling above no longer preserves the noise model, and $\rho$ then depends on $m$.

## Worked sweep

The device has $W=1000$ μm, $L=100$ μm and 200 nm of SiO₂, with $C_i=17.27$ nF/cm². At $T=300$ K and $T_0=420$ K, $m=2(420)/300=2.80$. With mobility 0.01 cm²/Vs at 10 V overdrive,

$$A=\frac{10(17.27\times10^{-9})(0.01)}{2.8(10^{0.8})}\approx9.77\times10^{-11}\ \mathrm A$$

when $u$ is expressed in volts. The threshold is 3 V, the drain is at 40 V, and the gate runs from 10 to 40 V in 1 V steps with 1% noise.

One synthetic sweep gave $V_T=2.94\pm0.08$ V and $m=2.813\pm0.015$ in eight iterations. The one-dimensional search found the same threshold. The exponent implies $T_0=mT/2=422\pm2$ K, a statistical error alone.

At the true parameters, $\mathrm{sd}(1/u)=0.0300$ V⁻¹, $\mathrm{sd}(\ln u)=0.4695$ and $\rho=-0.974$; the dense-sweep formula gives $-0.976$. Thus $\sqrt{1-\rho^2}=0.227$ and

$$\sigma_{V_T}=\frac{0.01}{\sqrt{31}(2.8)(0.0300)(0.227)}=0.094\ \mathrm V,\qquad \sigma_m=\frac{0.01}{\sqrt{31}(0.4695)(0.227)}=0.017.$$

Each error is 4.4 times its value with the other parameter known. The valley slope is $-0.174$ V⁻¹. In 2500 repeated fits the standard deviations were 0.094 V and 0.017, with correlation $-0.974$. The nominal 95% joint ellipse contained 94.3% of the estimates; its sampling uncertainty is about 0.4 percentage points.

Changing the first gate voltage, with the last voltage, step and relative noise held fixed, gives:

| Start (V) | $\rho$ | $\sigma_{V_T}$ (V) | $\sigma_m$ |
|---|---|---|---|
| 5 | −0.913 | 0.015 | 0.006 |
| 10 | −0.974 | 0.094 | 0.017 |
| 15 | −0.988 | 0.290 | 0.039 |
| 20 | −0.994 | 0.790 | 0.089 |

The number of points falls from 36 to 21, but this contributes a factor of just $\sqrt{36/21}=1.3$. Starting lower helps provided that the power law and noise model still hold there.

With constant current noise on the original sweep, $\rho=-0.985$; for $m=2$ it would be $-0.977$.

An independent threshold measurement of error $\sigma_p$ adds $1/\sigma_p^2$ to the $V_T$ diagonal of $F$. For $\sigma_p=0.05$ V, the errors fall to 0.044 V and 0.009. The measurement must determine the same $V_T$ that enters the transport law.

The mobility is better determined than its separate parameters suggest. Inverting the expression for $A$,

$$\mu=\frac{AmL}{WC_i}u^{m-2},\qquad \nabla_\theta\ln\mu=\Big(1,-\frac{m-2}{u},\frac1m+\ln u\Big).$$

With $C=F^{-1}$, the relative variance is $(\nabla\ln\mu)^TC(\nabla\ln\mu)$. This gradient is taken at fixed $V_G$. The errors are 0.47% at $V_G=25$ V and 0.52% at 40 V. At a fixed overdrive $u$ the $V_T$ component is zero instead, and extrapolation to $u=1$ V gives an error of 5.9%.

Forcing $m=2$ has a different cost. A line through $\sqrt I$ for the noiseless curve intercepts the axis at 8.3 V, because $\sqrt I\propto u^{1.4}$ is convex.

## Model error and real devices

Fisher information does not report a wrong model. A small distortion $\delta y$ adds $J^T\delta y$ to the normal equations, so it shifts the fit by

$$\delta\theta=(J^TJ)^{-1}J^T\delta y .$$

The following shifts come from full refits of noiseless distorted curves. A source contact of $2\times10^4$ Ω cm, or 0.2 MΩ here, drops up to 0.46 V. It shifts $V_T$ by $+0.17$ V and $m$ by $-0.050$, the latter nearly three statistical standard deviations. The inferred $T_0$ falls by 7.5 K. A threshold drift growing linearly to 0.2 V gives $-0.047$ V and no change in $m$: the overdrive remains linear in $V_G$, so the curve is still a power law and its quality of fit cannot reveal the drift. A constant 20 pA leakage shifts the parameters by $-0.005$ V and $+0.0006$.

Pinch-off shortens the channel. Let $\phi(z)$ be the potential in excess of $u$ at distance $z$ into a charge-free drain region, taken as uniform across the film thickness. If the oxide field is also taken as vertical, Gauss's law for a slice of film gives $\varepsilon_st_f\phi''=\varepsilon_{ox}\phi/t_{ox}$. With $\phi(0)=0$ and $\phi'(0)=E$, the solution is $\phi=\ell E\sinh(z/\ell)$, where $\ell=\sqrt{\varepsilon_st_ft_{ox}/\varepsilon_{ox}}$. The lost length is the $z$ at which $\phi$ equals the drain voltage minus $u$. For film thickness $t_f=50$ nm, relative permittivity 3 and entrance field $E\approx u/L$, the lost length is 0.5–0.8 μm. The shifts are $+0.011$ V and $-0.004$. Two neglected effects act in opposite directions. Mobile charge makes the field at the pinch-off point tens of times larger than $u/L$; keeping it in the same slice equation shortens the lost length to 0.2–0.5 μm. On the other hand, $\ell=88$ nm is less than the oxide thickness, so the oxide field also spreads sideways and the potential varies over a longer distance, about 150 nm if no field leaves the top of the film. With that length and mobile charge the lost length is 0.3–0.9 μm and the shifts are $+0.015$ V and $-0.006$. These are order-of-magnitude estimates, all below the statistical errors.

These parameters are in the rough regime of a modest-mobility polymer transistor on SiO₂; mobilities and contact resistances vary by orders of magnitude between real devices. Temperature also matters: at fixed $T_0$, 5 K of warming changes $m$ by $-0.046$. Estimated self-heating, averaged over the channel on a silicon substrate, is about 1 mK, the oxide field is 2 MV/cm against a rough breakdown scale of 10 MV/cm, and estimated oxide tunnelling is negligible. For the mean channel field $u/L$ at the largest overdrive, the energy gained over a 1 nm hop is $0.014kT$; the local field near the drain is much larger. The microscopic interpretation is weaker than the fit. At the largest overdrive, $p_s=Q^2/(2\varepsilon_skT_0)=1.3\times10^{20}$ cm⁻³, or 13% of an assumed $10^{21}$ cm⁻³ tail states. Poisson's first integral gives $p=p_s/(1+x/x_0)^2$ with $x_0=Q/(qp_s)=0.30$ nm, the depth holding half the charge. This is thinner than a typical molecular layer, so a continuum profile is doubtful. Such filling also strains the carrier law: if the tail ends at the transport energy, $p$ grows more slowly than $e^{w/kT_0}$ and the fitted $m$ exceeds $2T_0/T$. For a $10^{21}$ cm⁻³ tail with Fermi–Dirac filling the fit gives $m\approx2.98$. Confinement acts the other way: with the charge in discrete layers 1–2 nm apart, the fitted $m$ falls to 2.64–2.56. A power law still describes these curves to about 0.3%, but the $T_0$ read from it can be wrong by tens of kelvin in either direction, far more than the quoted 2 K. The full numerical output follows.

## Numbers as computed

```
W, L: 1000, 100 um; oxide 200 nm
gate capacitance: 17.27 nF/cm2
T, T0: 300, 420 K; drain voltage 40 V
true VT: 3.00 V; m: 2.80; gamma: 0.80
mobility 0.010 cm2/Vs at overdrive 10 V
sweep 10 to 40 V, 31 points, noise 1.0 %
prefactor A (u in V): 9.7729e-11 A; a = -23.0488
current first, last: 22.71, 2404.3 nA
film conductance exponent: 1.7948 (law 1.8000)
-- one synthetic sweep
fit VT: 2.939 +- 0.084 V
fit m: 2.8127 +- 0.0150
fit T0 = m*T/2: 421.9 +- 2.3 K
noise estimate 0.883 %; iterations 8
VT from one-dimensional search: 2.939 V
-- Fisher information at the true parameters
sd(1/u): 0.03001 1/V; sd(ln u): 0.4695
cov(1/u, ln u): -0.013722 1/V
rho(VT,m): -0.9740; dense uniform sweep -0.9762
sigma VT: 0.0944 V; sigma m: 0.0169
sigma VT if m known: 0.0214 V; inflation 4.41
valley slope dm/dVT: -0.1743 1/V
-- 2500 repeated fits
sd VT 0.0940 V; sd m 0.0169; rho -0.9741
coverage of 95 % joint ellipse: 94.3 %
-- start of sweep: points, rho, sigma VT, sigma m
5 V: 36, -0.9127, 0.0151 V, 0.0055
10 V: 31, -0.9740, 0.0944 V, 0.0169
15 V: 26, -0.9883, 0.2901 V, 0.0391
20 V: 21, -0.9944, 0.7896 V, 0.0888
narrow sweep h=0.05: 1-rho^2 1.6696e-04, law 1.6667e-04
rho, constant current noise: -0.98503; for m=2 -0.97692
mobility error at VG 25, 40 V: 0.47, 0.52 %
mobility error extrapolated to u=1 V: 5.92 %
with VT measured to 0.05 V: sigma VT 0.0442 V, sigma m 0.0086
VT from straight line through sqrt(I): 8.32 V
-- neglected effects: shift of VT, shift of m
contact resistance: +0.1692 V, -0.0497
threshold drift: -0.0470 V, -0.0000
gate leakage: -0.0054 V, +0.0006
pinch-off length: +0.0112 V, -0.0039
inputs: contact 2e+04 ohm cm, drift 0.2 V, leak 20 pA
largest source contact drop: 0.464 V
pinch-off length first, last: 0.81, 0.46 um
change of m for 5 K warming: -0.0459
oxide field: 2.00 MV/cm (breakdown roughly 10)
log10 of tunnel current in A: -49
self-heating: 1.04 mK
surface hole density: 1.32e+20 1/cm3
share of 1e21 1/cm3 tail states: 13.2 %
depth holding half the charge: 0.30 nm
lateral field energy over 1 nm / kT: 0.0143
```
